# Phonon frequency shift from exchange curvature and spin correlation: verification in Python

```python
"""
Result under test: a phonon coordinate u that modulates Heisenberg exchange
H_s = sum_b J_b(u) S_i.S_j (each bond once, J > 0 antiferromagnetic) shifts by
    delta_omega = sum_b J_b'' C_b / (2 mass omega0),   C_b = <S_i.S_j>,
when J_b' = 0, the cell is clamped and the shift is small.
J_b', J_b'': first and second derivatives at u = 0; omega0: frequency without
spin correlation; mass: mode mass belonging to the bonds included in the sum.
The small quantum models use hbar = 1. The material-scale example uses meV,
angstrom and cm^-1. Its parameters are rough values in the regime of KNiF3.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import eigsh
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def bond_operator(number, i, j, spin):
    sz, sp = spin_matrices(spin)
    dimension = len(sz)

    def product(op_i, op_j):
        result = sparse.identity(1, format="csr")
        for site in range(number):
            op = op_i if site == i else op_j if site == j else np.eye(dimension)
            result = sparse.kron(result, sparse.csr_matrix(op), format="csr")
        return result

    return product(sz, sz) + 0.5 * (product(sp, sp.T) + product(sp.T, sp))


# Exact spin-phonon diagonalization on a four-site spin-1/2 ring.
ring_bonds = [bond_operator(4, i, (i + 1) % 4, 0.5).toarray() for i in range(4)]
ring_energy, ring_states = np.linalg.eigh(sum(ring_bonds))
ring_ground = ring_states[:, 0]
ring_gaps = ring_energy - ring_energy[0]
ring_corr = np.array([ring_ground @ b @ ring_ground for b in ring_bonds])


def displacement_matrices(omega, mass, levels):
    lower = np.diag(np.sqrt(np.arange(1, levels + 3)), 1)
    u_large = (lower + lower.T) / np.sqrt(2 * mass * omega)
    return u_large[:levels, :levels], (u_large @ u_large)[:levels, :levels]


def exact_phonon_energy(first, second, omega, mass=1.0, levels=14):
    u, u2 = displacement_matrices(omega, mass, levels)
    linear = sum(g * b for g, b in zip(first, ring_bonds))
    quadratic = sum(g * b for g, b in zip(second, ring_bonds))
    h = np.kron(sum(ring_bonds), np.eye(levels))
    h += np.kron(np.eye(16), np.diag(omega * (np.arange(levels) + 0.5)))
    h += np.kron(linear, u) + 0.5 * np.kron(quadratic, u2)
    values, vectors = np.linalg.eigh(h)
    energies = []
    for n in (0, 1):
        reference = np.kron(ring_ground, np.eye(levels)[n])
        overlap = (reference @ vectors) ** 2
        assert overlap.max() > 0.9
        energies.append(values[np.argmax(overlap)])
    return energies[1] - energies[0]


def second_order_shift(second, omega, mass=1.0, levels=6):
    """Phonon shift of second order in the curvature, from matrix elements."""
    u2 = displacement_matrices(omega, mass, levels)[1]
    quadratic = sum(g * b for g, b in zip(second, ring_bonds))
    spin_elements = ring_states.T @ quadratic @ ring_ground
    energies = []
    for n in (0, 1):
        elements = 0.5 * np.outer(spin_elements, u2[:, n])
        cost = ring_gaps[:, None] + omega * (np.arange(levels) - n)[None, :]
        cost[0, n] = np.inf  # the unperturbed state itself is left out
        energies.append(-np.sum(elements ** 2 / cost))
    return energies[1] - energies[0]


omega_test = 0.6
errors = []
for strength in (0.01, 0.005):
    curvatures = strength * np.array([1.0, -0.4, 1.0, -0.4])
    ring_exact = exact_phonon_energy(np.zeros(4), curvatures, omega_test) - omega_test
    ring_formula = curvatures @ ring_corr / (2 * omega_test)
    errors.append(ring_exact - ring_formula)
    assert abs(errors[-1]) < 0.04 * abs(ring_formula)
error_ratio = errors[0] / errors[1]
assert 3.6 < error_ratio < 4.4  # the omitted terms are of second order
ring_second = second_order_shift(curvatures, omega_test)
assert abs(errors[1] / ring_second - 1) < 0.06  # third order remains

# Linear coupling: spin excitations above and below the phonon.
linear_results = []
for omega in (0.6, 3.3):
    slopes = 0.02 * np.array([1.0, -1.0, 1.0, -1.0])
    operator = sum(g * b for g, b in zip(slopes, ring_bonds))
    elements = ring_states.T @ operator @ ring_ground
    prediction = -np.sum(elements[1:] ** 2 * 2 * ring_gaps[1:]
                         / (ring_gaps[1:] ** 2 - omega ** 2)) / (2 * omega)
    measured = exact_phonon_energy(slopes, np.zeros(4), omega) - omega
    assert abs(measured - prediction) < 0.04 * abs(prediction)
    linear_results.append(measured)
assert linear_results[0] < 0 < linear_results[1]

# A static linear force changes frequency through cubic anharmonicity.
slope_c, curvature_c, cubic = 0.01, 0.02, 0.3


def static_force(u):
    return u + 0.5 * cubic * u ** 2 + slope_c + curvature_c * u


minimum = brentq(static_force, -0.1, 0.1)
step = 1e-4
stiffness = (static_force(minimum + step) - static_force(minimum - step)) / (2 * step)
static_shift = (curvature_c - cubic * slope_c) / 2
assert abs(np.sqrt(stiffness) - 1 - static_shift) < 0.02 * static_shift

# Exchange law from e_g-p-e_g hopping on a straight metal-ligand-metal bond.
J0, r0, pi_sigma, spin, neighbours = 8.0, 2.0, -0.5, 1, 6
eg_tensors = np.array([np.diag([-1, -1, 2]) / np.sqrt(6),
                       np.diag([1, -1, 0]) / np.sqrt(2)])


def hopping(vector):
    r = np.linalg.norm(vector)
    n = vector / r
    dn = eg_tensors @ n
    ndn = dn @ n
    sigma = np.outer(ndn, n)
    return r ** -3.5 * (np.sqrt(1.5) * sigma
                       + pi_sigma * np.sqrt(2) * (dn - sigma))


def exchange(axis, u):
    bond = r0 * np.eye(3)[axis]
    displacement = np.array([u, 0.0, 0.0])
    transfer = hopping(bond + displacement) @ hopping(-bond + displacement).T
    return J0 * r0 ** 14 * np.sum(transfer ** 2)


def exchange_sum(u):
    return sum(exchange(axis, u) for axis in range(3))


def second_difference(function, u=0.0, h=0.004):
    return (function(u + h) - 2 * function(u) + function(u - h)) / h ** 2


angle_coefficient = 5 - 4 * np.sqrt(3) * pi_sigma + 3 * pi_sigma ** 2
J_transverse = -2 * (2 * angle_coefficient + 7) * J0 / r0 ** 2
J_longitudinal = 14 * J0 / r0 ** 2
for axis, formula in enumerate((J_longitudinal, J_transverse, J_transverse)):
    assert abs(exchange(axis, 0) / J0 - 1) < 1e-12
    assert abs(exchange(axis, 0.03) - exchange(axis, -0.03)) < 1e-10
    numeric = second_difference(lambda u: exchange(axis, u))
    assert abs(numeric / formula - 1) < 2e-3
J_sum = 2 * J_transverse + J_longitudinal

# Mode frequency and shift in material units.
mass_ni, mass_f, nu0 = 58.69, 19.00, 250.0
mass_u = mass_ni * 3 * mass_f / (mass_ni + 3 * mass_f)
mass_kg = mass_u * const.atomic_mass
wavenumber_to_omega = 2 * np.pi * const.c * 100
omega0 = nu0 * wavenumber_to_omega
mev_A2_to_SI = 1e-3 * const.e / 1e-20
bare_stiffness = mass_kg * omega0 ** 2 / mev_A2_to_SI


def linear_shift(correlation):
    return (J_sum * correlation * mev_A2_to_SI
            / (2 * mass_kg * omega0) / wavenumber_to_omega)


C_neel = -spin ** 2
C_bound = -spin ** 2 - spin / neighbours
shift_neel, shift_bound = linear_shift(C_neel), linear_shift(C_bound)
shift_parallel = linear_shift(spin ** 2)
nu_root = nu0 * np.sqrt(1 + J_sum * C_neel / bare_stiffness)


def motion(time, state):
    u, velocity = state
    h = 1e-3
    slope = (exchange_sum(u + h) - exchange_sum(u - h)) / (2 * h)
    return [velocity, -u - C_neel * slope / bare_stiffness]


def crossing(time, state):
    return state[0]


crossing.direction = -1
trajectory = solve_ivp(motion, (0, 15), [0.005, 0], method="DOP853",
                       events=crossing, rtol=1e-10, atol=1e-13)
period = trajectory.t_events[0][1] - trajectory.t_events[0][0]
nu_motion = nu0 * 2 * np.pi / period
assert abs(nu_motion / nu_root - 1) < 2e-5
assert abs(nu_motion - nu0 - shift_neel) < 0.02 * abs(shift_neel)

# Parallel-spin instability, checked from the complete energy.
nu_critical = (np.sqrt(-J_sum * spin ** 2 * mev_A2_to_SI / mass_kg)
               / wavenumber_to_omega)
energy_changes = []
for factor in (0.9, 1.1):
    omega_trial = factor * nu_critical * wavenumber_to_omega
    k_trial = mass_kg * omega_trial ** 2 / mev_A2_to_SI
    u = 0.01
    energy_changes.append(0.5 * k_trial * u ** 2
                          + spin ** 2 * (exchange_sum(u) - exchange_sum(0)))
assert energy_changes[0] < 0 < energy_changes[1]

# Exact star cluster behind the lower bound on the lattice correlation.
star = sum(bond_operator(7, 0, j, spin) for j in range(1, 7))
start = np.random.default_rng(4).normal(size=star.shape[0])
star_energy = eigsh(star, k=1, which="SA", v0=start, return_eigenvectors=False)[0]
assert abs(star_energy / neighbours - C_bound) < 1e-8

# Thermal correlations of an open eight-spin cube, all energies included.
cube_edges = [(i, i ^ (1 << bit)) for i in range(8) for bit in range(3)
              if i < i ^ (1 << bit)]
cube = sum(bond_operator(8, i, j, spin) for i, j in cube_edges).tocsr()
digits = np.array(np.unravel_index(np.arange(3 ** 8), (3,) * 8))
total_m = np.sum(1 - digits, axis=0)
cube_levels, cube_weights = [], []
for m in range(9):
    index = np.flatnonzero(total_m == m)
    levels = np.linalg.eigvalsh(cube[index][:, index].toarray())
    cube_levels.extend(levels)
    cube_weights.extend(np.full(len(levels), 1 if m == 0 else 2))
cube_levels, cube_weights = np.array(cube_levels), np.array(cube_weights)
assert cube_weights.sum() == 3 ** 8


def cube_correlation(x):
    weights = cube_weights * np.exp(-x * (cube_levels - cube_levels.min()))
    return weights @ cube_levels / weights.sum() / len(cube_edges)


def hot_correlation(x):
    return -4 * x / 3 - x ** 2 / 3


assert abs(cube_correlation(0.02) / hot_correlation(0.02) - 1) < 3e-3
J_kelvin = J0 * 1e-3 * const.e / const.k
C_300, C_600 = [cube_correlation(J_kelvin / T) for T in (300, 600)]
C_600_series = hot_correlation(J_kelvin / 600)

# Vibrational averaging for one oscillator with the mode mass (rigid F3 against Ni).
# Each bond feels its own fluorine, which is lighter: at the same frequency it
# moves more, so these values underestimate the effect in the crystal.
u2_zero = const.hbar / (2 * mass_kg * omega0) / 1e-20
u2_300 = u2_zero / np.tanh(const.hbar * omega0 / (2 * const.k * 300))
nodes, weights = np.polynomial.hermite.hermgauss(16)
average_curvature = sum(w * second_difference(exchange_sum, np.sqrt(2 * u2_300) * x)
                        for x, w in zip(nodes, weights)) / np.sqrt(np.pi)
curvature_change = average_curvature / second_difference(exchange_sum) - 1
zero_point_modulation = 0.5 * abs(J_transverse) * u2_zero / J0

# Volume exchange striction and ordinary thermal expansion (rough inputs).
bulk_gpa, gruneisen, thermal_volume = 80.0, 2.0, 0.005
cell_volume = (2 * r0) ** 3
elastic_mev = bulk_gpa * 1e9 * cell_volume * 1e-30 / (1e-3 * const.e)
volume_strain = 14 * J0 * C_neel / elastic_mev


def volume_energy(strain):
    return (0.5 * elastic_mev * strain ** 2
            + 3 * J0 * C_neel * (1 + strain) ** (-14 / 3))


def volume_slope(strain, h=1e-5):
    return (volume_energy(strain + h) - volume_energy(strain - h)) / (2 * h)


strain_numeric = brentq(volume_slope, -0.02, 0.02)
assert abs(strain_numeric / volume_strain - 1) < 0.05
striction_shift = -gruneisen * strain_numeric * nu0
expansion_shift = -gruneisen * thermal_volume * nu0

print("SPIN RING (hbar = J = mass = 1)")
print(f"bare phonon frequency: {omega_test:.2f}")
print(f"smaller curvature strength: {strength:.4f}")
print(f"bond correlation: {ring_corr[0]:.4f}")
print(f"shift, exact, smaller coupling: {ring_exact:.7f}")
print(f"shift, formula, smaller coupling: {ring_formula:.7f}")
print(f"exact minus formula, smaller coupling: {errors[1]:.4e}")
print(f"second-order term, smaller coupling: {ring_second:.4e}")
print(f"error ratio when coupling is doubled: {error_ratio:.3f}")
print(f"linear-coupling shift, phonon at 0.6: {linear_results[0]:.6f}")
print(f"linear-coupling shift, phonon at 3.3: {linear_results[1]:.6f}")
print("EXAMPLE INPUTS")
print(f"exchange J0: {J0:.1f} meV = {J_kelvin:.1f} K")
print(f"spin: {spin}; neighbours: {neighbours}")
print(f"metal-ligand distance: {r0:.2f} angstrom")
print(f"pi/sigma hopping ratio: {pi_sigma:.2f}")
print(f"Ni and F masses: {mass_ni:.2f}, {mass_f:.2f} u")
print(f"reduced mode mass: {mass_u:.3f} u")
print(f"bare frequency: {nu0:.1f} cm^-1")
print("CURVATURE AND SHIFT")
print(f"angle coefficient c: {angle_coefficient:.4f}")
print(f"transverse J'': {J_transverse:.2f} meV/angstrom^2")
print(f"longitudinal J'': {J_longitudinal:.2f} meV/angstrom^2")
print(f"sum of J'' per cell: {J_sum:.2f} meV/angstrom^2")
print(f"bare stiffness: {bare_stiffness:.1f} meV/angstrom^2")
print(f"Neel correlation: {C_neel:.4f}; lower bound: {C_bound:.4f}")
print(f"shift, Neel correlation: {shift_neel:.3f} cm^-1")
print(f"same shift: {shift_neel * const.c * 1e-10:.4f} THz")
print(f"shift, correlation at lower bound: {shift_bound:.3f} cm^-1")
print(f"shift, parallel spins: {shift_parallel:.3f} cm^-1")
print(f"shift from square root, Neel: {nu_root - nu0:.3f} cm^-1")
print(f"shift from integrated motion, Neel: {nu_motion - nu0:.3f} cm^-1")
print(f"parallel-spin instability below: {nu_critical:.2f} cm^-1")
print("TEMPERATURE AND NEGLECTED EFFECTS")
print(f"cube correlation at 300 K: {C_300:.4f}")
print(f"cube correlation at 600 K: {C_600:.4f}")
print(f"series correlation at 600 K: {C_600_series:.4f}")
print(f"shift with 300 K cube correlation: {linear_shift(C_300):.3f} cm^-1")
print(f"rms displacement, 0 K: {np.sqrt(u2_zero):.4f} angstrom")
print(f"rms displacement, 300 K: {np.sqrt(u2_300):.4f} angstrom")
print(f"curvature change by 300 K motion: {100 * curvature_change:.2f} %")
print(f"zero-point exchange modulation: {100 * zero_point_modulation:.2f} %")
print(f"bulk modulus (rough input): {bulk_gpa:.0f} GPa")
print(f"cell volume: {cell_volume:.1f} angstrom^3")
print(f"Grueneisen parameter (rough input): {gruneisen:.1f}")
print(f"exchange volume strain, linear formula: {100 * volume_strain:.3f} %")
print(f"exchange volume strain, minimized: {100 * strain_numeric:.3f} %")
print(f"frequency shift by exchange striction: {striction_shift:.2f} cm^-1")
print(f"thermal volume growth (rough input): {100 * thermal_volume:.2f} %")
print(f"frequency shift by thermal growth: {expansion_shift:.2f} cm^-1")
print("all tests passed")
```

Running it gives:

```
SPIN RING (hbar = J = mass = 1)
bare phonon frequency: 0.60
smaller curvature strength: 0.0050
bond correlation: -0.5000
shift, exact, smaller coupling: -0.0025389
shift, formula, smaller coupling: -0.0025000
exact minus formula, smaller coupling: -3.8904e-05
second-order term, smaller coupling: -3.8704e-05
error ratio when coupling is doubled: 4.021
linear-coupling shift, phonon at 0.6: -0.001098
linear-coupling shift, phonon at 3.3: 0.000106
EXAMPLE INPUTS
exchange J0: 8.0 meV = 92.8 K
spin: 1; neighbours: 6
metal-ligand distance: 2.00 angstrom
pi/sigma hopping ratio: -0.50
Ni and F masses: 58.69, 19.00 u
reduced mode mass: 28.916 u
bare frequency: 250.0 cm^-1
CURVATURE AND SHIFT
angle coefficient c: 9.2141
transverse J'': -101.71 meV/angstrom^2
longitudinal J'': 28.00 meV/angstrom^2
sum of J'' per cell: -175.43 meV/angstrom^2
bare stiffness: 6646.0 meV/angstrom^2
Neel correlation: -1.0000; lower bound: -1.1667
shift, Neel correlation: 3.299 cm^-1
same shift: 0.0989 THz
shift, correlation at lower bound: 3.849 cm^-1
shift, parallel spins: -3.299 cm^-1
shift from square root, Neel: 3.278 cm^-1
shift from integrated motion, Neel: 3.277 cm^-1
parallel-spin instability below: 40.62 cm^-1
TEMPERATURE AND NEGLECTED EFFECTS
cube correlation at 300 K: -0.4465
cube correlation at 600 K: -0.2148
series correlation at 600 K: -0.2143
shift with 300 K cube correlation: 1.473 cm^-1
rms displacement, 0 K: 0.0483 angstrom
rms displacement, 300 K: 0.0659 angstrom
curvature change by 300 K motion: -9.07 %
zero-point exchange modulation: 1.48 %
bulk modulus (rough input): 80 GPa
cell volume: 64.0 angstrom^3
Grueneisen parameter (rough input): 2.0
exchange volume strain, linear formula: -0.350 %
exchange volume strain, minimized: -0.358 %
frequency shift by exchange striction: 1.79 cm^-1
thermal volume growth (rough input): 0.50 %
frequency shift by thermal growth: -2.50 cm^-1
all tests passed
```
